# How CrO2(OH)2 volatilization from chromia responds to oxygen and steam: test program

```python
# Result under test: the flux of CrO2(OH)2 vapour leaving Cr2O3 in wet oxygen
# is proportional to O**(3/4) * H at fixed temperature and transfer coefficient.
# Doubling O and tripling H therefore multiplies it by 2**(3/4) * 3.
# O, H: bulk pressures of O2 and H2O divided by 1 bar.
# K: equilibrium constant per mole of CrO2(OH)2; standard pressure 1 bar.
# Assumed: ideal gas, pure oxide, surface equilibrium, clean dilute bulk gas.
import math
import mpmath as mp
import sympy as sp
from scipy.constants import R, bar
from scipy.optimize import brentq

mp.mp.dps = 50

temperature = 1200.0       # K, model input
reaction_gibbs = 100.0e3   # J/mol, model input
transfer_coeff = 0.01      # m/s, model input
O_start, H_start = 0.2, 0.03
O_factor, H_factor = 2.0, 3.0
O_end, H_end = O_factor * O_start, H_factor * H_start

# Stoichiometry from conservation of Cr, O and H.
# Columns: Cr2O3, O2, H2O, CrO2(OH)2
elements = sp.Matrix([[2, 0, 0, 1], [3, 2, 1, 4], [0, 0, 2, 2]])
null_vectors = elements.nullspace()
assert len(null_vectors) == 1
reaction = null_vectors[0] / null_vectors[0][3]
assert list(reaction) == [-sp.Rational(1, 2), -sp.Rational(3, 4), -1, 1]
oxygen_used = float(-reaction[1])
steam_used = float(-reaction[2])

K = math.exp(-reaction_gibbs / (R * temperature))


def power_law(O, H):
    return K * O**0.75 * H


def gibbs_minimum_pressure(O, H):
    """Vapour pressure in bar from minimizing G of a box at 1 bar.

    The box starts with 1 mol of gas and excess solid oxide. Reactant
    standard potentials are the zero of energy.
    """
    product_potential = mp.mpf(reaction_gibbs) / (R * temperature)
    inert = 1 - mp.mpf(O) - mp.mpf(H)

    def amounts(extent):
        return [O - oxygen_used * extent, H - steam_used * extent,
                inert, extent]

    def total_gibbs(log_extent):
        n = amounts(mp.exp(log_extent))
        total = sum(n)
        mixing = sum(ni * mp.log(ni / total) for ni in n)
        return mixing + n[3] * product_potential

    low, high = mp.log(mp.mpf("1e-12")), mp.log(mp.mpf("0.02"))
    for _ in range(250):
        third = (high - low) / 3
        if total_gibbs(low + third) < total_gibbs(high - third):
            high = high - third
        else:
            low = low + third
    n = amounts(mp.exp((low + high) / 2))
    return float(n[3] / sum(n))


def driving_pressure(constant, O, H, background=0.0):
    """Surface minus bulk vapour pressure (bar), with reactant depletion.

    All three gases have the same transfer coefficient.
    """
    def mismatch(surface):
        drive = surface - background
        O_surface = O - oxygen_used * drive
        H_surface = H - steam_used * drive
        return surface - constant * O_surface**0.75 * H_surface

    upper = background + min(H / steam_used, O / oxygen_used)
    root = brentq(mismatch, background, upper, xtol=1e-22, rtol=1e-14)
    return root - background


# Equilibrium law against Gibbs minimization; box depletion is of order 1e-5.
cases = [(O_start, H_start), (O_end, H_start),
         (O_start, H_end), (O_end, H_end)]
box = [gibbs_minimum_pressure(O, H) for O, H in cases]
for (O, H), pressure in zip(cases, box):
    assert abs(pressure / power_law(O, H) - 1) < 1e-4

oxygen_only = O_factor**0.75
steam_only = H_factor
factor = oxygen_only * steam_only
assert abs(box[1] / box[0] / oxygen_only - 1) < 1e-4
assert abs(box[2] / box[0] / steam_only - 1) < 1e-4
assert abs(box[3] / box[0] / factor - 1) < 1e-4

# Flux factor with depletion at the surface included.
p_start, p_end = power_law(O_start, H_start), power_law(O_end, H_end)
drive_start = driving_pressure(K, O_start, H_start)
drive_end = driving_pressure(K, O_end, H_end)
film_factor = drive_end / drive_start
assert abs(film_factor / factor - 1) < 1e-4

# First-order depletion estimate against the solved surface balance.
estimates = []
for O, H, p, drive in [(O_start, H_start, p_start, drive_start),
                       (O_end, H_end, p_end, drive_end)]:
    estimate = p * (9 / (16 * O) + 1 / H)
    assert abs((1 - drive / p) / estimate - 1) < 1e-3
    estimates.append(estimate)

# Bulk gas that already carries some product vapour.
fraction = 0.2
background = fraction * p_start
dirty_factor = (driving_pressure(K, O_end, H_end, background)
                / driving_pressure(K, O_start, H_start, background))
dirty_formula = (factor - fraction) / (1 - fraction)
assert abs(dirty_factor / dirty_formula - 1) < 1e-4
assert dirty_factor > factor

# Strong reaction (zero standard Gibbs energy): the simple factor must fail.
strong_start = driving_pressure(1.0, O_start, H_start)
strong_end = driving_pressure(1.0, O_end, H_end)
strong_factor = strong_end / strong_start
assert strong_factor < 0.95 * factor

flux_start = transfer_coeff * drive_start * bar / (R * temperature)
flux_end = transfer_coeff * drive_end * bar / (R * temperature)

print(f"temperature: {temperature:.0f} K")
print(f"model reaction Gibbs energy: {reaction_gibbs/1e3:.0f} kJ/mol")
print(f"transfer coefficient: {transfer_coeff:.2f} m/s")
print(f"O2 pressure, start and end: {O_start:.2f}, {O_end:.2f} bar")
print(f"H2O pressure, start and end: {H_start:.2f}, {H_end:.2f} bar")
print("coefficients Cr2O3, O2, H2O, CrO2(OH)2:", list(reaction))
print(f"equilibrium constant K: {K:.4e} (dimensionless)")
print(f"vapour pressure, start, power law: {p_start:.4e} bar")
print(f"vapour pressure, end, power law: {p_end:.4e} bar")
print(f"vapour pressure, start, Gibbs minimum: {box[0]:.4e} bar")
print(f"vapour pressure, end, Gibbs minimum: {box[3]:.4e} bar")
print(f"flux, start: {flux_start:.4e} mol m^-2 s^-1")
print(f"flux, end: {flux_end:.4e} mol m^-2 s^-1")
print(f"factor from oxygen alone: {oxygen_only:.4f} (dimensionless)")
print(f"factor from steam alone: {steam_only:.4f} (dimensionless)")
print(f"combined factor, formula: {factor:.4f} (dimensionless)")
print(f"combined factor, Gibbs minimum: {box[3]/box[0]:.4f} (dimensionless)")
print(f"combined factor, flux with depletion: {film_factor:.4f} (dimensionless)")
print(f"wrong factor if square root is forgotten: {factor**2:.2f} (dimensionless)")
print(f"relative depletion correction, start: {estimates[0]:.2e} (dimensionless)")
print(f"relative depletion correction, end: {estimates[1]:.2e} (dimensionless)")
print(f"background fraction of initial vapour pressure: {fraction:.1f}")
print(f"flux factor with that background: {dirty_factor:.4f} (dimensionless)")
print(f"strong reaction, K = 1, flux factor: {strong_factor:.4f} (dimensionless)")
print(f"strong reaction, surface vapour, start: {strong_start:.5f} bar")
print(f"strong reaction, surface vapour, end: {strong_end:.5f} bar")
print("done: every assertion held")
```

Printed output:

```
temperature: 1200 K
model reaction Gibbs energy: 100 kJ/mol
transfer coefficient: 0.01 m/s
O2 pressure, start and end: 0.20, 0.40 bar
H2O pressure, start and end: 0.03, 0.09 bar
coefficients Cr2O3, O2, H2O, CrO2(OH)2: [-1/2, -3/4, -1, 1]
equilibrium constant K: 4.4381e-05 (dimensionless)
vapour pressure, start, power law: 3.9819e-07 bar
vapour pressure, end, power law: 2.0090e-06 bar
vapour pressure, start, Gibbs minimum: 3.9819e-07 bar
vapour pressure, end, Gibbs minimum: 2.0090e-06 bar
flux, start: 3.9909e-08 mol m^-2 s^-1
flux, end: 2.0135e-07 mol m^-2 s^-1
factor from oxygen alone: 1.6818 (dimensionless)
factor from steam alone: 3.0000 (dimensionless)
combined factor, formula: 5.0454 (dimensionless)
combined factor, Gibbs minimum: 5.0453 (dimensionless)
combined factor, flux with depletion: 5.0453 (dimensionless)
wrong factor if square root is forgotten: 25.46 (dimensionless)
relative depletion correction, start: 1.44e-05 (dimensionless)
relative depletion correction, end: 2.51e-05 (dimensionless)
background fraction of initial vapour pressure: 0.2
flux factor with that background: 6.0567 (dimensionless)
strong reaction, K = 1, flux factor: 4.3028 (dimensionless)
strong reaction, surface vapour, start: 0.00680 bar
strong reaction, surface vapour, end: 0.02928 bar
done: every assertion held
```
